## Problem

The hydrogen molecule is described with one basis function, $a$ or $b$, on each atom. Inversion symmetry fixes the two real, orthonormal molecular orbitals: the bonding orbital $g\propto a+b$ and the antibonding orbital $u\propto a-b$. Let $|0\rangle$ be the determinant with both electrons in $g$, and $|D\rangle$ the determinant with both in $u$. Write the coupled-cluster operators as

$$
T=t\,\tau,\qquad \Lambda=\lambda\,\tau^\dagger,\qquad
\tau=a^\dagger_{u\alpha}a_{g\alpha}\,a^\dagger_{u\beta}a_{g\beta},
\qquad \tau|0\rangle=|D\rangle ,
$$

with real $t$ and $\lambda$.

(a) Derive the equation for $t$ and select the root that belongs to the ground state.

(b) Set up the coupled-cluster Lagrangian, solve the Lambda equation, and express $\lambda$ through $t$ alone.

(c) Find the response density matrix and the occupations of $g$ and $u$. Compare them with those of full configuration interaction (FCI) in the same basis.

(d) Evaluate the results for the STO-3G basis at a bond length $R=1.4$ bohr, and discuss what happens when the bond is stretched.

Atomic units are used: energies are in hartree and lengths in bohr.

## Solution

### The two-determinant problem

A determinant with one electron in $g$ and one in $u$ is odd under inversion, while $|0\rangle$ and $|D\rangle$ are even. The Hamiltonian $H$ conserves this parity, so it does not couple the two groups. Within the even group its matrix elements are

$$
\begin{aligned}
E_0&=\langle0|H|0\rangle=2h_{gg}+J_{gg}+1/R,\\
E_D&=\langle D|H|D\rangle=2h_{uu}+J_{uu}+1/R,\\
K&=\langle D|H|0\rangle=(gu|gu).
\end{aligned}
$$

Here $h_{pp}$ is the one-electron energy of orbital $p$, and $J_{pp}=(pp|pp)$ is the repulsion of two electrons in it. There is no exchange term in $K$ because the two electrons have opposite spins. $K$ is the Coulomb integral of the charge distribution $g(\mathbf r)u(\mathbf r)$ with itself, twice its electrostatic self-energy, so $K>0$. Let $\Delta=E_D-E_0$.

Parity also explains why $T$ and $\Lambda$ contain no single excitations. With $T_1=0$, the state $e^{-T}He^T|0\rangle$ is even and its projections on the odd singles vanish. With $\Lambda_1=0$ as well, the derivative of the Lagrangian with respect to a singles amplitude is a matrix element of an odd operator between even states, which is zero. The symmetry-preserving solution therefore has no singles, and CCSD reduces to the doubles problem.

### (a) The amplitude equation

After one action of $\tau$ the orbital $g$ is empty and $u$ is full, so $\tau^2=0$ and $e^{\pm T}=1\pm t\tau$. Since $\langle D|\tau=\langle0|$ and $\langle0|\tau=0$,

$$
e^T|0\rangle=|0\rangle+t|D\rangle,\qquad
\langle0|e^{-T}=\langle0|,\qquad
\langle D|e^{-T}=\langle D|-t\langle0| .
$$

Projecting $e^{-T}He^T|0\rangle=E|0\rangle$ on $\langle0|$ gives the energy:

$$
E=\langle0|H\bigl(|0\rangle+t|D\rangle\bigr)=E_0+Kt .
$$

Projecting on $\langle D|$ gives the amplitude equation:

$$
\begin{aligned}
0&=\bigl(\langle D|-t\langle0|\bigr)H\bigl(|0\rangle+t|D\rangle\bigr)\\
&=K+tE_D-tE_0-t^2K\\
&=K+\Delta t-Kt^2. \qquad (1)
\end{aligned}
$$

The roots are $t=[\Delta\pm\sqrt{\Delta^2+4K^2}]/(2K)$. Because $E=E_0+Kt$ with $K>0$, the lower energy belongs to the minus sign. Multiplying numerator and denominator by $\Delta+\sqrt{\Delta^2+4K^2}$ turns that root into

$$
t=-\frac{2K}{\Delta+\sqrt{\Delta^2+4K^2}} . \qquad (2)
$$

It is negative: the electrons lower their energy by mixing in $|D\rangle$ with a sign opposite to that of $|0\rangle$.

### (b) The Lambda equation

The Lagrangian adds the amplitude equation, multiplied by $\lambda$, to the energy:

$$
\begin{aligned}
L&=\langle0|(1+\Lambda)e^{-T}He^T|0\rangle\\
&=E_0+Kt+\lambda\,(K+\Delta t-Kt^2).
\end{aligned}
$$

The second line uses $\langle0|\Lambda=\lambda\langle D|$. Requiring $\partial L/\partial\lambda=0$ returns equation (1). Requiring $\partial L/\partial t=0$ gives the Lambda equation,

$$
K+\lambda(\Delta-2Kt)=0 . \qquad (3)
$$

To eliminate $\Delta$, note that $t=0$ does not satisfy (1) when $K\neq0$, so we may divide by $t$:

$$
\Delta=\frac{Kt^2-K}{t},\qquad
\Delta-2Kt=\frac{Kt^2-K-2Kt^2}{t}=-\frac{K(1+t^2)}{t}.
$$

This is nonzero for real $t$, so (3) can be solved:

$$
\boxed{\;\lambda=-\frac{K}{\Delta-2Kt}=\frac{t}{1+t^2}\;} \qquad (4)
$$

For small $t$ this is $\lambda=t-t^3+\dots$, so $\lambda\approx t$ when the reference determinant dominates. Since $(1-|t|)^2\ge0$ implies $2|t|\le1+t^2$, the multiplier obeys $|\lambda|\le\tfrac12$.

### (c) The response density

Add a small one-electron perturbation $\varepsilon X$ to $H$, keeping the orbitals fixed. When the amplitude equation is satisfied, $E(\varepsilon)=L(\varepsilon,t,\lambda)$, and therefore

$$
\frac{dE}{d\varepsilon}
=\frac{\partial L}{\partial\varepsilon}
+\frac{\partial L}{\partial t}\frac{dt}{d\varepsilon}
+\frac{\partial L}{\partial\lambda}\frac{d\lambda}{d\varepsilon}
=\langle0|(1+\Lambda)e^{-T}Xe^T|0\rangle .
$$

The last two terms vanish because $L$ is stationary. If $X$ is odd, singles amplitudes also respond, but $L$ is stationary with respect to them by parity. This first-order energy response defines the spin-summed density matrix

$$
\gamma_{pq}=\sum_\sigma\langle0|(1+\Lambda)e^{-T}a^\dagger_{p\sigma}a_{q\sigma}e^T|0\rangle .
$$

Letting the orbitals relax would not change it here. The only orbital rotation mixes $g$ with $u$; its generator is odd, so the first derivative of $L$ along it is zero.

The state on the left is

$$
\begin{aligned}
\langle0|(1+\Lambda)e^{-T}
&=\bigl(\langle0|+\lambda\langle D|\bigr)e^{-T}\\
&=(1-\lambda t)\langle0|+\lambda\langle D| . \qquad (5)
\end{aligned}
$$

The number operator of $g$ gives 2 on $|0\rangle$ and 0 on $|D\rangle$; that of $u$ does the reverse. Acting on $|0\rangle+t|D\rangle$, they produce $2|0\rangle$ and $2t|D\rangle$. The overlaps with (5) are

$$
n_g=\gamma_{gg}=2(1-\lambda t),\qquad n_u=\gamma_{uu}=2\lambda t .
$$

The operators that move one electron between $g$ and $u$ produce odd determinants, orthogonal to (5), so $\gamma_{gu}=\gamma_{ug}=0$. Inserting (4), with $1-\lambda t=1-t^2/(1+t^2)=1/(1+t^2)$, gives

$$
\boxed{\;n_g=\frac{2}{1+t^2},\qquad n_u=\frac{2t^2}{1+t^2}\;} \qquad (6)
$$

The sum $n_g+n_u=2$ holds for any $\lambda$, even before (4) is used. A correct electron count is thus no evidence that the Lambda equation has been solved.

For the comparison with FCI, apply $H$ to $|0\rangle+t|D\rangle$. The coefficient of $|0\rangle$ is $E_0+Kt=E$. The coefficient of $|D\rangle$ is $K+E_Dt$, which by (1) equals $E_0t+Kt^2=Et$. The coupled-cluster state is therefore an eigenstate of $H$ in this basis. Its normalized form is

$$
|\Psi\rangle=\frac{|0\rangle+t|D\rangle}{\sqrt{1+t^2}} .
$$

The two determinants have weights $1/(1+t^2)$ and $t^2/(1+t^2)$. Each places two electrons in its orbital, which reproduces (6).

The agreement extends beyond occupations. With (4), the left state (5) becomes

$$
\langle0|(1+\Lambda)e^{-T}=\frac{\langle0|+t\langle D|}{1+t^2}
=\frac{\langle\Psi|}{\sqrt{1+t^2}},
$$

while $e^T|0\rangle=\sqrt{1+t^2}\,|\Psi\rangle$. The factors cancel, and the expectation value of any operator equals its FCI value. This relies on doubles completing the even two-electron space. With more electrons and $T$ truncated at doubles, the argument no longer applies.

### (d) Numbers and the stretched bond

At $R=1.4$ bohr the computed STO-3G integrals, in hartree, are $h_{gg}=-1.252797$, $h_{uu}=-0.475602$, $J_{gg}=0.674594$, $J_{uu}=0.697495$ and $K=0.181258$; the nuclear repulsion is $0.714286$. Hence

$$
\begin{aligned}
E_0&=2(-1.252797)+0.674594+0.714286=-1.11671,\\
E_D&=2(-0.475602)+0.697495+0.714286=0.46058,\\
\Delta&=0.46058+1.11671=1.57729 .
\end{aligned}
$$

For the ground-state root, $\sqrt{\Delta^2+4K^2}=\Delta-2Kt=1.61841$ hartree. Equations (2) and (3) give

$$
t=-\frac{2(0.181258)}{1.57729+1.61841}=-0.11344,\qquad
\lambda=-\frac{0.181258}{1.61841}=-0.11200 .
$$

Equation (4) gives the same multiplier: $-0.11344/1.01287=-0.11200$. The occupations are

$$
n_g=\frac{2}{1.01287}=1.9746,\qquad
n_u=\frac{2(0.11344)^2}{1.01287}=0.0254 .
$$

Diagonalizing $H$ among all six two-electron determinants gives the same values. The correlation energy is $Kt=-0.02056$ hartree and the total energy is $-1.13728$ hartree, equal to the FCI energy.

On stretching, $t$ and $\lambda$ separate. The last column shows the antibonding occupation that would follow from replacing $\lambda$ by $t$, namely $2t^2$.

| $R$ (bohr) | $t$ | $\lambda$ | $n_u$ | $2t^2$ |
|---|---|---|---|---|
| 1.4 | −0.1134 | −0.1120 | 0.0254 | 0.0257 |
| 3.0 | −0.4248 | −0.3599 | 0.3058 | 0.3609 |
| 5.0 | −0.8636 | −0.4947 | 0.8543 | 1.4915 |

The ratio of $2t^2$ to the correct $n_u$ is $1+t^2$, so the replacement overestimates $n_u$ by the fraction $t^2$ of its correct value. This is about 1% at 1.4 bohr and 75% at 5.0 bohr, where it would wrongly put more electrons in $u$ than in $g$. Omitting $\Lambda$ altogether gives $n_u=0$ at every distance, because $\langle0|e^{-T}=\langle0|$ contains no $\langle D|$.

At large separation the overlap of $a$ and $b$ vanishes. The densities $g^2$ and $u^2$ then both become $(a^2+b^2)/2$, so $J_{uu}-J_{gg}\to0$. With $S$ the overlap of $a$ and $b$, $h_{gg}=(h_{aa}+h_{ab})/(1+S)$ and $h_{uu}=(h_{aa}-h_{ab})/(1-S)$. The element $h_{ab}$ vanishes together with $S$, so both tend to $h_{aa}$, and $\Delta\to0$. The product $gu$ becomes $(a^2-b^2)/2$, whose Coulomb integral with itself, $K$, stays positive. Equation (2) gives $t\to-1$, so $\lambda\to-\tfrac12$ and $n_g,n_u\to1$. At $R=20$ bohr the computed values agree with these limits to the six decimals printed. The spatial part of $|0\rangle-|D\rangle$ is then

$$
g(1)g(2)-u(1)u(2)=a(1)b(2)+b(1)a(2),
$$

which places one electron on each atom. It is the negative sign of $t$, not the equality of the occupations, that makes the atoms neutral. The combination $|0\rangle+|D\rangle$ also has $n_g=n_u=1$, but its spatial part $g(1)g(2)+u(1)u(2)=a(1)a(2)+b(1)b(2)$ places both electrons on the same atom.

The other root of (1) is $t'=-1/t$, since the product of the roots is $-1$. The derivation of (4) used only (1), so it holds for this root too:

$$
\lambda'=\frac{-1/t}{1+1/t^2}=-\frac{t}{1+t^2}=-\lambda .
$$

Equation (6) then exchanges the two occupations. This root describes the excited state of the same symmetry, so solving the Lambda equation does not by itself guarantee a ground-state density: the root for $t$ must be chosen first. The accompanying numerical check obtains $\lambda$ from derivatives of the Lagrangian built with explicit fermion operators, and the occupations also from energy derivatives.

## Output of the numerical check

Only the program's output is given here, without the listing.

```
H2, STO-3G; worked case
R = 1.4 bohr
h_gg = -1.252797 hartree
h_uu = -0.475602 hartree
J_gg = 0.674594 hartree
J_uu = 0.697495 hartree
nuclear repulsion = 0.714286 hartree
K = 0.181258 hartree
E0 = -1.116714 hartree
ED = 0.460576 hartree
Delta = 1.577291 hartree
t = -0.113438 (dimensionless)
Delta - 2Kt = 1.618414 hartree
lambda from dL/dt=0 = -0.111997 (dimensionless)
t/(1+t^2) = -0.111997 (dimensionless)
correlation energy Kt = -0.020562 hartree
CC energy E0+Kt = -1.137276 hartree
FCI energy = -1.137276 hartree
response n_g = 1.974590 electrons
response n_u = 0.025410 electrons
FCI n_g = 1.974590 electrons
FCI n_u = 0.025410 electrons
energy-derivative n_g = 1.974590 electrons
energy-derivative n_u = 0.025410 electrons
n_u without Lambda = 0.000000 electrons
second root t = 8.815352 (dimensionless)
second root lambda = 0.111997 (dimensionless)
Stretching: R in bohr; t, lambda dimensionless; n in electrons
R=1.4 t=-0.113438 lambda=-0.111997 n_g=1.974590 n_u=0.025410
R=3.0 t=-0.424817 lambda=-0.359871 n_g=1.694241 n_u=0.305759
R=5.0 t=-0.863556 lambda=-0.494668 n_g=1.145654 n_u=0.854346
Replacing lambda by t: R in bohr; n in electrons
R=1.4 n_g=1.974263 n_u=0.025737
R=3.0 n_g=1.639061 n_u=0.360939
R=5.0 n_g=0.508544 n_u=1.491456
Far limit: R = 20.0 bohr
far t = -1.000000 (dimensionless)
far lambda = -0.500000 (dimensionless)
far n_g = 1.000000 electrons
far n_u = 1.000000 electrons
verified
```
